# Acid Diffusion Coefficient from RMS Displacement During a Resist Bake

## Question

In a chemically amplified resist, exposure creates acid molecules, which diffuse through the polymer film while it is baked. Consider the displacement $x$ of an acid molecule along one axis in the plane of the film, measured from the point where the molecule was at the start of the bake. After a bake of duration $t=60$ s, the root-mean-square (RMS) value of $x$ is $\sigma=10$ nm.

Unless a part says otherwise, assume that the diffusion coefficient $D$ is constant in space and time, that there is no drift, that no acid is lost, and that the edges of the film along $x$ are too far away to matter. The values are round model parameters. Angle brackets denote an average over acid molecules.

## Part (a): the diffusion coefficient

**Starting from the diffusion equation, derive the relation between $\sigma$, $D$ and $t$, and find $D$.**

**Model answer.** Let $p(x,t)\,dx$ be the probability that the displacement lies between $x$ and $x+dx$. The density obeys

$$\frac{\partial p}{\partial t}=D\frac{\partial^2 p}{\partial x^2},\qquad \int_{-\infty}^{\infty}p\,dx=1,$$

and at $t=0$ it is concentrated at $x=0$, because no molecule has yet moved.

The mean-square displacement is $\langle x^2\rangle=\int x^2p\,dx$. Differentiating it with respect to time and using the diffusion equation gives

$$\frac{d\langle x^2\rangle}{dt}=D\int_{-\infty}^{\infty}x^2\frac{\partial^2p}{\partial x^2}\,dx .$$

A first integration by parts moves one derivative from $p$ to $x^2$, and a second moves the other:

$$\int x^2\frac{\partial^2p}{\partial x^2}\,dx
=\left[x^2\frac{\partial p}{\partial x}\right]-2\int x\frac{\partial p}{\partial x}\,dx
=\left[x^2\frac{\partial p}{\partial x}-2xp\right]+2\int p\,dx .$$

The bracket is evaluated at $x=\pm\infty$. It vanishes because $p$ and its slope fall off faster than any power of $x$, as the explicit solution in part (b) confirms. The last integral is 1, so

$$\frac{d\langle x^2\rangle}{dt}=2D .$$

Since $D$ is constant and $\langle x^2\rangle=0$ at the start, integration over the bake gives

$$\sigma^2=2Dt,\qquad D=\frac{\sigma^2}{2t}.$$

With the given values,

$$D=\frac{(10\ \text{nm})^2}{2\times 60\ \text{s}}=\frac{100\ \text{nm}^2}{120\ \text{s}}=0.83\ \text{nm}^2/\text{s}.$$

Because $1\ \text{nm}^2=10^{-14}\ \text{cm}^2$, this is $8.3\times10^{-15}\ \text{cm}^2/\text{s}$.

As a test, the diffusion equation was solved numerically on a grid with this $D$. The RMS displacement of the resulting distribution after 60 s is 10.0 nm.

## Part (b): what the RMS displacement means

**Show that a Gaussian solves the diffusion equation for this starting condition. Find the fraction of molecules with $|x|<\sigma$, and the RMS displacement after 15 s.**

**Model answer.** Try

$$p(x,t)=\frac{1}{\sqrt{4\pi Dt}}\exp\left(-\frac{x^2}{4Dt}\right).$$

The time derivative acts on the prefactor, which varies as $t^{-1/2}$, and on the exponent:

$$\frac{\partial p}{\partial t}=\left(-\frac{1}{2t}+\frac{x^2}{4Dt^2}\right)p .$$

The first space derivative is $\partial p/\partial x=-xp/(2Dt)$. Differentiating this product once more gives

$$\frac{\partial^2p}{\partial x^2}=\left(-\frac{1}{2Dt}+\frac{x^2}{4D^2t^2}\right)p .$$

Multiplication by $D$ reproduces $\partial p/\partial t$, so the equation is satisfied. The area under $p$ is 1 at every $t>0$, while its width shrinks to zero as $t\to0$, as the starting condition requires.

With $2Dt=\sigma^2$ the density becomes $p=\exp[-x^2/(2\sigma^2)]/\sqrt{2\pi\sigma^2}$. Substituting $x=\sqrt2\,\sigma u$, and using the symmetry of $p$, gives

$$\int_{-\sigma}^{\sigma}p\,dx=\frac{2}{\sqrt\pi}\int_0^{1/\sqrt2}e^{-u^2}du=\operatorname{erf}\left(\frac{1}{\sqrt2}\right)=0.683 .$$

About 68% of the molecules are displaced by less than 10 nm along $x$, and about 32% by more. These fractions refer to one axis only; motion along the other axes adds to the total distance from the starting point. The RMS displacement is thus a typical distance and not a limit on how far acid can travel.

Since $\sigma=\sqrt{2Dt}$, a bake of 15 s, one quarter as long, gives half the RMS displacement, 5 nm.

## Part (c): other meanings of "10 nm"

**What would $D$ be if 10 nm were instead (i) the RMS distance travelled in three dimensions, or (ii) a diffusion length defined as $L=2\sqrt{Dt}$?**

**Model answer.** (i) Let $r^2=x^2+y^2+z^2$. If diffusion is free and equally fast along all three axes, each component contributes $2Dt$, so

$$\langle r^2\rangle=2Dt+2Dt+2Dt=6Dt,$$

$$D=\frac{\langle r^2\rangle}{6t}=\frac{100\ \text{nm}^2}{360\ \text{s}}=0.28\ \text{nm}^2/\text{s}.$$

This needs a film much thicker than 10 nm, since otherwise its surfaces restrict the motion along $z$.

(ii) Squaring the definition gives $L^2=4Dt$, and hence

$$D=\frac{L^2}{4t}=\frac{100\ \text{nm}^2}{240\ \text{s}}=0.42\ \text{nm}^2/\text{s}.$$

The RMS displacement along $x$ would then be $\sqrt{2Dt}=L/\sqrt2=7.1$ nm.

The same quoted length thus leads to values of $D$ that differ by a factor of up to three. A diffusion length has to be reported together with its definition.

## Part (d): displacement and profile width

**Suppose that the acid is initially spread about $x=0$ with a standard deviation $s_0=5$ nm. What is the standard deviation of the acid profile after the bake? What value of $D$ would follow if the initial width were ignored?**

**Model answer.** Let a molecule start at position $X_0$ and undergo the displacement $\Delta$. Its final position is $X=X_0+\Delta$, and

$$\langle X^2\rangle=\langle X_0^2\rangle+2\langle X_0\Delta\rangle+\langle\Delta^2\rangle .$$

With uniform $D$ and no drift, the displacement is independent of the starting point and has zero mean. The middle term is therefore $2\langle X_0\rangle\langle\Delta\rangle=0$. The final position also has zero mean, so the final variance is

$$s_f^2=s_0^2+2Dt=25\ \text{nm}^2+100\ \text{nm}^2=125\ \text{nm}^2,$$

which gives $s_f=11.2$ nm. Inserting this width in place of $\sigma$ would give

$$D_{\text{app}}=\frac{s_f^2}{2t}=\frac{125\ \text{nm}^2}{120\ \text{s}}=1.04\ \text{nm}^2/\text{s},$$

which is 25% above the true value. The correct inference from profile widths is

$$D=\frac{s_f^2-s_0^2}{2t}.$$

The relative error made by ignoring the initial width is $s_0^2/(2Dt)$. It becomes negligible when the initial profile is narrow compared with the diffusive displacement.

## Part (e): quenching

**A base in the resist neutralizes acid at a rate $k(x)$ per acid molecule. All acid starts at $x=0$, and the RMS displacement is measured on the acid that survives. How does quenching affect the inferred $D$ if (i) $k=0.020\ \text{s}^{-1}$ everywhere, or (ii) $k$ has this value for $|x|>10$ nm and is zero elsewhere?**

**Model answer.** The amount of acid per unit length, $c(x,t)$, obeys

$$\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2}-k(x)\,c .$$

Treating $k$ as constant in time assumes that the base is not appreciably used up during the bake and, in case (ii), that the base itself does not diffuse. Define the surviving amount $N=\int c\,dx$ and the second moment $M=\int x^2c\,dx$. The survivors' mean-square displacement is $\langle x^2\rangle=M/N$.

Diffusion conserves $N$ and, by the integration in part (a), raises $M$ at the rate $2DN$. Including the loss,

$$\frac{dN}{dt}=-N\langle k\rangle,\qquad \frac{dM}{dt}=2DN-N\langle kx^2\rangle .$$

The quotient rule then gives

$$\frac{d\langle x^2\rangle}{dt}=\frac1N\frac{dM}{dt}-\frac{M}{N^2}\frac{dN}{dt}
=2D-\Big(\langle kx^2\rangle-\langle k\rangle\langle x^2\rangle\Big).$$

The bracket is the covariance of the loss rate and the squared displacement among the survivors.

(i) For uniform $k$, $\langle kx^2\rangle=k\langle x^2\rangle$ and the bracket vanishes. The relation $\sigma^2=2Dt$ is unchanged, so the inferred value is still $0.83\ \text{nm}^2/\text{s}$. What changes is the amount of acid: $dN/dt=-kN$ gives a surviving fraction

$$e^{-kt}=e^{-0.020\times60}=e^{-1.2}=0.30 .$$

(ii) Let $f$ be the fraction of survivors currently outside 10 nm, and let $m_{\text{out}}$ and $m_{\text{in}}$ be the mean values of $x^2$ outside and inside. Then $\langle k\rangle=kf$, $\langle kx^2\rangle=kfm_{\text{out}}$ and $\langle x^2\rangle=fm_{\text{out}}+(1-f)m_{\text{in}}$. The bracket becomes

$$kf\big[m_{\text{out}}-fm_{\text{out}}-(1-f)m_{\text{in}}\big]=kf(1-f)(m_{\text{out}}-m_{\text{in}}).$$

This is positive, because every molecule outside has a larger $x^2$ than every molecule inside. The survivors' mean-square displacement therefore grows more slowly than $2Dt$: quenching preferentially removes acid that has moved far.

The size of the effect is found here from a numerical solution. With $D=0.83\ \text{nm}^2/\text{s}$, it gives a surviving fraction of 0.86 and a survivor RMS of 8.9 nm. Using that RMS in $\sigma^2/(2t)$ yields an apparent coefficient of $0.66\ \text{nm}^2/\text{s}$, about 21% below the true value, although the mobility of the acid has not changed.

Uniform quenching removes about 70% of the acid without biasing $D$, whereas the uneven quenching removes about 14% and does bias it. The total loss alone does not show whether the simple formula may be used.

## Part (f): reliability of the result

**How does an uncertainty of 1 nm in $\sigma$ affect $D$? What does the result mean if $D$ varies during the bake, for example because the temperature changes?**

**Model answer.** Taking the logarithm of $D=\sigma^2/(2t)$ gives $\ln D=2\ln\sigma-\ln t-\ln2$. For small changes,

$$\frac{\delta D}{D}\approx2\frac{\delta\sigma}{\sigma}-\frac{\delta t}{t}.$$

At fixed $t$, a 10% error in $\sigma$ therefore produces an error of about 20% in $D$. Direct evaluation gives

$$\frac{(9\ \text{nm})^2}{120\ \text{s}}=0.68\ \text{nm}^2/\text{s},\qquad
\frac{(11\ \text{nm})^2}{120\ \text{s}}=1.01\ \text{nm}^2/\text{s}.$$

These values lie 19% below and 21% above the central one. The slight asymmetry comes from the square. With such an uncertainty, the result is better reported as $D=0.8\pm0.2\ \text{nm}^2/\text{s}$.

If $D$ depends on time but not on position, the derivation in part (a) still gives $d\langle x^2\rangle/dt=2D(t)$. Integration over the bake yields

$$\frac{\sigma^2}{2t}=\frac1t\int_0^tD(t')\,dt' .$$

The inferred number is then the time average of $D$ over the bake. A single final displacement cannot distinguish a constant coefficient from a varying one with the same average. Measurements after several bake times could reveal the difference, since a constant $D$ requires $\sigma^2$ to grow in proportion to $t$.

The main computed values are listed with more digits in the numerical output below.

## Numbers as computed

```
RMS displacement along x: 10.0 nm
Bake time: 60.0 s
Mean-square displacement: 100.0 nm^2
Twice the bake time: 120.0 s
Inferred D: 0.8333 nm^2/s
Inferred D, converted: 8.333e-15 cm^2/s
RMS from evolved distribution: 10.0000 nm
Fraction within one RMS displacement: 0.6827
Quarter bake time: 15.0 s
RMS after quarter bake time: 5.0000 nm
D if 10 nm were the 3D RMS: 0.2778 nm^2/s
D if 10 nm were 2 sqrt(Dt): 0.4167 nm^2/s
1D RMS in that last case: 7.0711 nm
Initial profile width in side case: 5.0 nm
Final profile width in side case: 11.1803 nm
Apparent D ignoring initial width: 1.0417 nm^2/s
Loss rate in quenching cases: 0.020 1/s
Surviving fraction, uniform loss: 0.3012
Survivor RMS, uniform loss: 10.0000 nm
Surviving fraction, loss outside 10 nm: 0.859
Survivor RMS, loss outside 10 nm: 8.88 nm
Apparent D, loss outside 10 nm: 0.657 nm^2/s
D for RMS of 9 nm: 0.6750 nm^2/s
D for RMS of 11 nm: 1.0083 nm^2/s
Relative change of D per relative change of RMS: 2.000
```
